**Electron capture lifetime and the limits of its simple formula**

The program tests the lifetime $\tau=1/(CN)$, where $C$ is the electron capture coefficient and $N$ is the density of empty traps. For $C=10^{-8}\ \mathrm{cm^3/s}$ and $N=10^{13}\ \mathrm{cm^{-3}}$, the output gives 10 μs. It asserts that numerical integration of the rate equations reproduces this lifetime, the trap-filling formulas and the free fraction left by re-emission. Randomly placed traps test the exponential survival law, and quadrature tests the mean thermal speed and the emission rate. A finite-difference diffusion operator tests the added loss rate at perfectly absorbing surfaces. With rough GaN parameters, the bulk corrections at 300 K change the 1/e time by less than 1%. Absorbing faces on a 400 μm wafer would give the slowest-decaying density profile a lifetime of about 3.9 μs if the electrons diffused independently of the holes.

## Program and output

```python
# Result under test: electron capture lifetime tau = 1/(C*N).
# C: electron capture coefficient (cm^3/s); N: density of EMPTY traps (cm^-3).
# The lifetime is a partial one: dilute electrons, no re-emission, no other loss.
# The program also tests and sizes trap filling, emission, radiation and surfaces.
# GaN material parameters below are rough typical inputs, not measured results.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

C = 1e-8                 # cm^3/s
N = 1e13                 # cm^-3
n0 = 1e11                # injected electrons, cm^-3
p0 = n0                  # injected holes, cm^-3
C_hole = C               # round choice, cm^3/s
B = 1e-10                # radiative coefficient, cm^3/s
auger = 1e-30            # Auger coefficient, cm^6/s
mass_ratio = 0.2
depth = 0.6              # trap depth below conduction band, eV
mobility = 1000.0        # cm^2/(V s)
thickness = 400e-4       # cm
T = 300.0                # K
T_hot = 450.0            # K
mass = mass_ratio * const.m_e
kB_eV = const.k / const.e

rate = C * N
tau_us = 1e6 / rate


def simulate(n_start, empty, filled=0.0, holes=0.0, emission=0.0,
             hole_capture=0.0, radiative=0.0, t_end=600.0):
    """Integrate rate equations; time in us, density in units of 1e13 cm^-3.

    Returns 1/e time (us), mean survival time (us), final free fraction.
    """
    unit = 1e13
    start = n_start / unit
    total = (empty + filled) / unit
    c = C * unit * 1e-6
    ch = hole_capture * unit * 1e-6
    b = radiative * unit * 1e-6
    e = emission * 1e-6

    def rhs(t, y):
        n, f, p, area = y
        capture = c * n * (total - f)
        emitted = e * f
        hole_loss = ch * p * f
        light = b * n * p
        return [-capture + emitted - light,
                capture - emitted - hole_loss,
                -hole_loss - light, n]

    def efold(t, y):
        return y[0] / start - np.exp(-1)

    sol = solve_ivp(rhs, (0, t_end), [start, filled / unit, holes / unit, 0],
                    method="DOP853", rtol=1e-9, atol=1e-16, events=efold)
    assert sol.success and len(sol.t_events[0]) > 0
    return sol.t_events[0][0], sol.y[3, -1] / start, sol.y[0, -1] / start


# Survival of a straight path among randomly placed discs
rng = np.random.default_rng(7)
radius, traps = 0.05, 400          # unit box, model lengths
first_hits = []
for _ in range(20):
    pos = rng.random((3, 1000, traps))
    hit = (pos[0] - 0.5)**2 + (pos[1] - 0.5)**2 < radius**2
    first_hits.append(np.where(hit, pos[2], np.inf).min(axis=1))
first_hits = np.concatenate(first_hits)
path = 0.2
survive_mc = np.mean(first_hits > path)
survive_law = np.exp(-traps * np.pi * radius**2 * path)
# statistical error of 20000 trials is below 0.004
assert abs(survive_mc - survive_law) < 0.015
survive_far = np.mean(first_hits > 2 * path)
assert abs(survive_far - survive_law**2) < 0.015

# Mean thermal speed from the Maxwell distribution
top = quad(lambda x: x**3 * np.exp(-x*x), 0, np.inf)[0]
bottom = quad(lambda x: x**2 * np.exp(-x*x), 0, np.inf)[0]
speed_quad = 100 * np.sqrt(2 * const.k * T / mass) * top / bottom
speed = 100 * np.sqrt(8 * const.k * T / (np.pi * mass))
assert abs(speed_quad / speed - 1) < 1e-7
sigma = C / speed
scatter_ps = mobility * 1e-4 * mass / const.e * 1e12
assert scatter_ps * 1e-6 < 1e-5 * tau_us

# Dilute lifetime, and the role of already filled traps
t_dilute, mean_dilute, _ = simulate(1e7, N)
assert abs(t_dilute / tau_us - 1) < 1e-5
assert abs(mean_dilute / tau_us - 1) < 1e-5
half_time, _, _ = simulate(1e7, N / 2, filled=N / 2)
tau_half = 1e6 / (C * N / 2)
assert abs(half_time / tau_half - 1) < 1e-5


# Trap filling, no emptying
def filling(x):
    efold = tau_us * (1 + np.log(1 - x * (1 - np.exp(-1)))) / (1 - x)
    return efold, tau_us * (-np.log1p(-x) / x)


for x in (n0 / N, 0.5):
    t_num, mean_num, _ = simulate(x * N, N)
    t_law, mean_law = filling(x)
    assert abs(t_num / t_law - 1) < 1e-5
    assert abs(mean_num / mean_law - 1) < 1e-5
t_fill, mean_fill = filling(n0 / N)
t_fill_half, mean_fill_half = filling(0.5)


# Emission from detailed balance
def band_density(temp):
    return 2e-6 * (mass * const.k * temp
                   / (2 * np.pi * const.hbar**2))**1.5


def emission_rate(temp):
    return C * band_density(temp) * np.exp(-depth / (kB_eV * temp))


for temp in (T, T_hot):
    kT = kB_eV * temp
    fermi_below = 0.5             # eV below the band edge, test case
    integral = quad(lambda x: np.sqrt(x) / (np.exp(x + fermi_below / kT) + 1),
                    0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]
    dos = (2 * mass * const.k * temp / const.hbar**2)**1.5 / (2 * np.pi**2)
    n_eq = 1e-6 * dos * integral
    occupied = 1 / (np.exp((fermi_below - depth) / kT) + 1)
    balance = C * n_eq * (1 - occupied) / occupied
    assert abs(balance / emission_rate(temp) - 1) < 1e-4

e_cold, e_hot = emission_rate(T), emission_rate(T_hot)
free_cold = e_cold / (e_cold + rate)
free_hot = e_hot / (e_hot + rate)
t_hot, _, free_num = simulate(1e7, N, emission=e_hot)
assert abs(free_num / free_hot - 1) < 1e-4

# All bulk channels together at 300 K
t_full, _, _ = simulate(n0, N, holes=p0, emission=e_cold,
                        hole_capture=C_hole, radiative=B)
assert abs(t_full / tau_us - 1) < 0.01
rad_rate = B * p0
auger_rate = auger * n0 * p0
p_equal = rate / B
t_equal, _, _ = simulate(1e7, N, holes=p_equal, radiative=B)
assert abs(t_equal / (tau_us / 2) - 1) < 1e-4
hole_wait_us = 1e6 / (C_hole * p0)

# Perfectly absorbing surfaces: diffusion operator plus bulk capture
D = mobility * kB_eV * T
surface_rate = np.pi**2 * D / thickness**2
points = 500
h = thickness / (points + 1)
lowest = eigh_tridiagonal(np.full(points, 2 * D / h**2 + rate),
                          np.full(points - 1, -D / h**2),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(lowest / (rate + surface_rate) - 1) < 1e-4
tau_surface = 1e6 / surface_rate
tau_observed = 1e6 / (rate + surface_rate)

print(f"Capture coefficient C: {C:.1e} cm^3/s")
print(f"Empty-trap density N: {N:.1e} cm^-3")
print(f"Capture rate C*N: {rate:.3e} 1/s")
print(f"Capture lifetime: {tau_us:.3f} us")
print(f"Capture lifetime, converted: {tau_us * 1e-6:.3e} s")
print(f"Dilute 1/e time, integrated: {t_dilute:.4f} us")
print(f"Dilute mean survival, integrated: {mean_dilute:.4f} us")
print(f"Lifetime with half the traps filled: {tau_half:.3f} us")
print(f"Random-trap test, survival sampled: {survive_mc:.3f} (no unit)")
print(f"Random-trap test, survival law: {survive_law:.3f} (no unit)")
print(f"Temperature: {T:.0f} K")
print(f"Electron mass: {mass_ratio:.2f} free-electron masses")
print(f"Mean thermal speed: {speed:.3e} cm/s")
print(f"Implied capture cross-section: {sigma:.3e} cm^2")
print(f"Mobility: {mobility:.0f} cm^2/(V s)")
print(f"Momentum scattering time: {scatter_ps:.3f} ps")
print(f"Injected electron density: {n0:.1e} cm^-3")
print(f"Injected hole density: {p0:.1e} cm^-3")
print(f"Filling ratio n0/N: {n0 / N:.3f} (no unit)")
print(f"1/e time with filling: {t_fill:.4f} us")
print(f"Mean survival with filling: {mean_fill:.4f} us")
print(f"1/e time at n0/N = 0.5: {t_fill_half:.3f} us")
print(f"Mean survival at n0/N = 0.5: {mean_fill_half:.3f} us")
print(f"Trap depth: {depth:.2f} eV")
print(f"Band density Nc at 300 K: {band_density(T):.3e} cm^-3")
print(f"Emission rate at 300 K: {e_cold:.3e} 1/s")
print(f"Final free fraction at 300 K: {free_cold:.3e} (no unit)")
print(f"Hot temperature: {T_hot:.0f} K")
print(f"Band density Nc at 450 K: {band_density(T_hot):.3e} cm^-3")
print(f"Emission rate at 450 K: {e_hot:.3e} 1/s")
print(f"Final free fraction at 450 K: {free_hot:.4f} (no unit)")
print(f"1/e time at 450 K, dilute: {t_hot:.3f} us")
print(f"Radiative coefficient B: {B:.1e} cm^3/s")
print(f"Radiative rate B*p: {rad_rate:.3e} 1/s")
print(f"Hole density where B*p = C*N: {p_equal:.3e} cm^-3")
print(f"1/e time at that hole density: {t_equal:.3f} us")
print(f"Auger coefficient: {auger:.1e} cm^6/s")
print(f"Auger rate: {auger_rate:.3e} 1/s")
print(f"Hole capture coefficient: {C_hole:.1e} cm^3/s")
print(f"Wait of a filled trap for a hole: {hole_wait_us:.1f} us")
print(f"1/e time, bulk model without Auger, 300 K: {t_full:.4f} us")
print(f"Wafer thickness: {thickness * 1e4:.0f} um")
print(f"Diffusion coefficient: {D:.2f} cm^2/s")
print(f"Surface loss rate, absorbing faces: {surface_rate:.3e} 1/s")
print(f"Surface lifetime, absorbing faces: {tau_surface:.3f} us")
print(f"Capture plus surface lifetime: {tau_observed:.3f} us")
print("PASS")
```

It prints:

```
Capture coefficient C: 1.0e-08 cm^3/s
Empty-trap density N: 1.0e+13 cm^-3
Capture rate C*N: 1.000e+05 1/s
Capture lifetime: 10.000 us
Capture lifetime, converted: 1.000e-05 s
Dilute 1/e time, integrated: 10.0000 us
Dilute mean survival, integrated: 10.0000 us
Lifetime with half the traps filled: 20.000 us
Random-trap test, survival sampled: 0.530 (no unit)
Random-trap test, survival law: 0.533 (no unit)
Temperature: 300 K
Electron mass: 0.20 free-electron masses
Mean thermal speed: 2.406e+07 cm/s
Implied capture cross-section: 4.156e-16 cm^2
Mobility: 1000 cm^2/(V s)
Momentum scattering time: 0.114 ps
Injected electron density: 1.0e+11 cm^-3
Injected hole density: 1.0e+11 cm^-3
Filling ratio n0/N: 0.010 (no unit)
1/e time with filling: 10.0370 us
Mean survival with filling: 10.0503 us
1/e time at n0/N = 0.5: 12.402 us
Mean survival at n0/N = 0.5: 13.863 us
Trap depth: 0.60 eV
Band density Nc at 300 K: 2.244e+18 cm^-3
Emission rate at 300 K: 1.869e+00 1/s
Final free fraction at 300 K: 1.869e-05 (no unit)
Hot temperature: 450 K
Band density Nc at 450 K: 4.123e+18 cm^-3
Emission rate at 450 K: 7.862e+03 1/s
Final free fraction at 450 K: 0.0729 (no unit)
1/e time at 450 K, dilute: 10.617 us
Radiative coefficient B: 1.0e-10 cm^3/s
Radiative rate B*p: 1.000e+01 1/s
Hole density where B*p = C*N: 1.000e+15 cm^-3
1/e time at that hole density: 5.000 us
Auger coefficient: 1.0e-30 cm^6/s
Auger rate: 1.000e-08 1/s
Hole capture coefficient: 1.0e-08 cm^3/s
Wait of a filled trap for a hole: 1000.0 us
1/e time, bulk model without Auger, 300 K: 10.0359 us
Wafer thickness: 400 um
Diffusion coefficient: 25.85 cm^2/s
Surface loss rate, absorbing faces: 1.595e+05 1/s
Surface lifetime, absorbing faces: 6.271 us
Capture plus surface lifetime: 3.854 us
PASS
```
